# Integrated Density of States in One-Dimensional Gaussian White Noise: a numerical check

```python
"""
Result under test: for H = -(hbar^2/2m) d^2/dx^2 + V(x), with V Gaussian
white noise, <V(x)V(x')> = D delta(x-x'), the number of levels below E per
length (one spin, one valley) is
    N(E) = kappa / (pi^2 [Ai^2(-E/E0) + Bi^2(-E/E0)]),
    kappa = (sigma2/2)^(1/3), sigma2 = (2m/hbar^2)^2 D,
    E0 = hbar^2 kappa^2 / (2m).
Scaled units below: kappa = 1, E0 = 1, hence sigma2 = 2.
z = psi'/psi is the Riccati variable. Physical units: nm and meV.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigvalsh_tridiagonal
from scipy.special import airy

rng = np.random.default_rng(20417)


def scaled_ids(energy):
    """Derived Airy formula in scaled units."""
    ai, _, bi, _ = airy(-np.asarray(energy, dtype=float))
    return 1.0 / (np.pi**2 * (ai**2 + bi**2))


def stationary_mass(energy, theta_low, theta_high):
    """Integral of P(z)/N over z = tan(theta), by plain quadrature."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    half = 0.5 * (theta_high - theta_low)
    total = 0.0
    for node, weight in zip(nodes, weights):
        theta = theta_low + half * (node + 1.0)
        z = np.tan(theta)
        c2 = np.cos(theta)**2

        def integrand(s):
            y = s * c2
            return np.exp(-(z*z*y - z*y*y + y**3/3 + energy*y))

        total += half * weight * quad(integrand, 0, 80, limit=300,
                                      epsabs=1e-11, epsrel=1e-10)[0]
    return total


def ids_from_integral(energy):
    """Single-integral form, with t = u^2 removing the end singularity."""
    value = quad(lambda u: np.exp(-energy*u*u - u**6/12), 0, 6,
                 limit=300, epsabs=0, epsrel=1e-11)[0]
    return 1.0 / (2.0 * np.sqrt(np.pi) * value)


def simulate(energies, step, corr, copies, length, burn):
    """Level counts of random tridiagonal Hamiltonians from pivot signs.

    corr = 0 is white noise; corr > 0 has exponential correlation and the
    same integrated strength. Also returns the fraction of length with z > 0.
    """
    energies = np.asarray(energies, dtype=float)
    n_steps, n_burn = int(round(length/step)), int(round(burn/step))
    memory = np.exp(-step/corr) if corr > 0 else 0.0
    spread = np.sqrt(1.0/corr) if corr > 0 else np.sqrt(2.0/step)
    kick = spread * np.sqrt(1.0 - memory**2)
    potential = spread * rng.standard_normal(copies)
    pivot = np.full((len(energies), copies), np.inf)
    counts = np.zeros(pivot.shape, dtype=np.int32)
    positive = np.zeros(pivot.shape, dtype=np.int32)
    base = (2.0 - step**2 * energies)[:, None]
    for i in range(n_steps):
        inverse = 1.0 / pivot
        pivot = base + step**2 * potential - inverse
        if i >= n_burn:
            counts += pivot < 0
            positive += inverse < 1
            positive += pivot > 1
        potential = memory*potential + kick*rng.standard_normal(copies)
    kept = n_steps - n_burn
    density = counts / (kept * step)
    fraction = positive / (2.0 * kept)
    root = np.sqrt(copies)
    return (density.mean(1), density.std(1)/root,
            fraction.mean(1), fraction.std(1)/root)


# ---- Nodes of the shooting solution equal the number of eigenvalues below E
n_sites, step = 2000, 0.05
noise = rng.standard_normal(n_sites) * np.sqrt(2.0/step)
levels = eigvalsh_tridiagonal(2.0/step**2 + noise,
                              np.full(n_sites - 1, -1.0/step**2))
node_report = []
for energy in (-1.0, 0.0, 2.0):
    before, now, nodes = 0.0, 1.0, 0
    for v in noise:
        after = (2.0 + step**2*(v - energy))*now - before
        nodes += (after < 0) != (now < 0)
        before, now = now, after
        if abs(now) > 1e100:
            before, now = before*1e-100, now*1e-100
    below = int(np.sum(levels < energy))
    assert nodes == below
    node_report.append((energy, nodes, below))

# ---- Stationary current solution, normalized numerically
for energy in (-1.0, 0.0, 1.0, 3.0):
    mass = stationary_mass(energy, -np.pi/2, 0) \
        + stationary_mass(energy, 0, np.pi/2)
    assert abs(1.0/mass/scaled_ids(energy) - 1) < 1e-5

# ---- Airy products and the integral obey the same third-order equation
x, t = sp.symbols("x t", positive=True)
for product in (sp.airyai(x)**2, sp.airyai(x)*sp.airybi(x),
                sp.airybi(x)**2):
    residue = sp.diff(product, x, 3) - 4*x*sp.diff(product, x) - 2*product
    assert sp.simplify(sp.expand(residue)) == 0
weight_t = sp.exp(x*t - t**3/12)
kernel = weight_t / sp.sqrt(t)
equation = sp.diff(kernel, x, 3) - 4*x*sp.diff(kernel, x) - 2*kernel
boundary = sp.diff(-4*sp.sqrt(t)*weight_t, t)
assert sp.simplify((equation - boundary)/weight_t) == 0
for energy in (-4.0, -1.0, 0.0, 2.0, 5.0):
    assert abs(ids_from_integral(energy)/scaled_ids(energy) - 1) < 1e-8

# ---- Both limits, including the size of the first correction
high = 6.0
high_ratio = ids_from_integral(high) * np.pi / np.sqrt(high)
assert abs((high_ratio - 1)/(5/(32*high**3)) - 1) < 0.05
deep = 6.0
tail = np.sqrt(deep)/np.pi * np.exp(-4*deep**1.5/3)
tail_ratio = ids_from_integral(-deep) / tail
zeta = 2*deep**1.5/3
assert abs((1 - tail_ratio)/(5/(36*zeta)) - 1) < 0.10

# ---- Random Hamiltonians against the formula; the margin of 0.5 percent
# ---- covers the second-order error of the spatial step
test_energies = np.array([-2.0, -1.0, 0.0, 1.0, 3.0])
sim, sim_err, plus, plus_err = simulate(test_energies, 0.05, 0.0,
                                        4000, 150.0, 20.0)
formula = scaled_ids(test_energies)
assert np.all(np.abs(sim - formula) < 4.5*sim_err + 0.005*formula)
mass_plus = stationary_mass(0.0, 0, np.pi/2)
mass_minus = stationary_mass(0.0, -np.pi/2, 0)
plus_theory = mass_plus / (mass_plus + mass_minus)
assert abs(plus[2] - plus_theory) < 4.5*plus_err[2] + 0.002

# ---- Worked example: cubic SiC wire along [100]; illustrative inputs
mass_t, mass_l = 0.25, 0.70        # electron masses
width = 5.0                        # nm
v_rms, corr_nm = 30.0, 0.5         # meV, nm
temperature = 300.0                # K
eps_sic, eps_oxide = 10.0, 20.0    # relative permittivities
lattice_nm = 0.436                 # nm
charge_distance = 3.0              # nm
width_change = 0.1                 # nm

mev = const.e * 1e-3
free_unit = const.hbar**2/(2*const.m_e)/mev*1e18     # meV nm^2
kinetic = free_unit / mass_t
strength = 2*corr_nm*v_rms**2                        # meV^2 nm
kappa = (strength/kinetic**2/2)**(1/3)
e_zero = kinetic*kappa**2
kt = const.k*temperature/mev


def wire_ids(energy):
    return kappa*scaled_ids(np.asarray(energy)/e_zero)


def clean_ids(energy, mass=mass_t):
    return np.sqrt(np.maximum(energy, 0)*mass/free_unit)/np.pi


# Independent diagonalization in physical units checks all prefactors;
# 6 percent covers sampling and the fixed ends of the finite wires.
dx, sites, samples = 0.2, 4000, 40
found = np.zeros(2)
for _ in range(samples):
    v = rng.standard_normal(sites)*np.sqrt(strength/dx)
    ev = eigvalsh_tridiagonal(2*kinetic/dx**2 + v,
                              np.full(sites - 1, -kinetic/dx**2),
                              select="v", select_range=(-3000.0, 20.0))
    found += [np.sum(ev < 0), len(ev)]
found /= samples*sites*dx
expected = wire_ids(np.array([0.0, 20.0]))
assert np.all(np.abs(found/expected - 1) < 0.06)

# Finite correlation length: simulation and first-order uniform shift
table_e = np.array([-20.0, -10.0, 0.0, 10.0, 30.0])
corr_scaled = kappa*corr_nm
coloured, coloured_err, _, _ = simulate(table_e/e_zero, 0.025,
                                        corr_scaled, 4000, 110.0, 20.0)
coloured, coloured_err = kappa*coloured, kappa*coloured_err
shift = e_zero*corr_scaled
white = wire_ids(table_e)
shifted = wire_ids(table_e - shift)
raw_gap = np.abs(coloured/white - 1)
shift_gap = np.abs(coloured/shifted - 1)
assert shift_gap[1:4].max() < 0.5*raw_gap[1:4].max()

# Thermal densities with the Fermi level at the mean band edge
grid = np.linspace(-300.0, 1500.0, 36001)
thermal = 1/(4*kt*np.cosh(grid/(2*kt))**2)
n_disorder = 4*trapezoid(wire_ids(grid)*thermal, grid)
n_clean = 4*trapezoid(clean_ids(grid)*thermal, grid)
fermi = float(-mp.polylog(0.5, -1).real)
n_check = 4*np.sqrt(kt/kinetic)/(2*np.sqrt(np.pi))*fermi
assert abs(n_clean/n_check - 1) < 1e-3

box = free_unit*(np.pi/width)**2
ground = box*(1/mass_t + 1/mass_l)
valley_gap = 2*box/mass_t - ground
subband_gap = 3*box/mass_l
n_valley = 2*trapezoid(clean_ids(grid-valley_gap, mass_l)*thermal, grid)
n_subband = 4*trapezoid(clean_ids(grid-subband_gap)*thermal, grid)
n_total = n_disorder + n_valley + n_subband

# Sizes of other neglected effects. The valley separation used here is not
# reduced by a reciprocal lattice vector; the shortest equivalent separation
# gives about twice the ratio of intervalley to intravalley noise.
decay = np.sqrt(subband_gap/kinetic)
mixing = strength/(2*kinetic*decay)/(1 + decay*corr_nm)
valley_q = np.sqrt(2)*2*np.pi/lattice_nm
valley_noise = 1/(1 + (valley_q*corr_nm)**2)
width_shift = ground*(1 - (width/(width + width_change))**2)
coulomb = const.e**2/(4*np.pi*const.epsilon_0)/mev*1e9
trapped = coulomb/(eps_sic*charge_distance)
repulsion = coulomb*n_total/eps_sic
field = const.e*n_total*1e9/(2*np.pi*const.epsilon_0*eps_oxide
                             * width/2*1e-9)/1e8

print("SCALED TESTS (kappa = 1, E0 = 1)")
for energy, nodes, below in node_report:
    print(f"E={energy:4.1f}: nodes {nodes}, eigenvalues below {below}")
for e, f, s, d in zip(test_energies, formula, sim, sim_err):
    print(f"E={e:4.1f}: N formula {f:.5f}, simulated {s:.5f} +- {d:.5f}")
print(f"P(z>0) at E=0: theory {plus_theory:.4f}, simulated {plus[2]:.4f}")
print(f"N/(k/pi) at E=+6: {high_ratio:.6f}")
print(f"N/(tail law) at E=-6: {tail_ratio:.4f}")
print("SiC WIRE: ROUGH INPUTS")
print(f"masses: {mass_t:.2f}, {mass_l:.2f} m_e; width {width:.1f} nm")
print(f"rms disorder {v_rms:.0f} meV; correlation {corr_nm:.1f} nm")
print(f"permittivity: SiC {eps_sic:.0f}, oxide {eps_oxide:.0f}")
print(f"SiC lattice constant: {lattice_nm:.3f} nm")
print("SiC WIRE: RESULTS")
print(f"hbar^2/2m: {kinetic:.2f} meV nm^2")
print(f"D: {strength:.1f} meV^2 nm")
print(f"kappa: {kappa:.4f} nm^-1")
print(f"E0: {e_zero:.2f} meV = {e_zero*mev/const.value('Hartree energy'):.3e}"
      " hartree")
print("Levels per micrometre, one spin and one valley:")
for e, w, c, s, q, d in zip(table_e, white, clean_ids(table_e), shifted,
                            coloured, coloured_err):
    print(f"E={e:4.0f} meV: white {1e3*w:.2f}, clean {1e3*c:.2f}")
    print(f"  finite corr. {1e3*q:.2f} +- {1e3*d:.2f},"
          f" shifted formula {1e3*s:.2f}")
print(f"diagonalized N(0): {1e3*found[0]:.2f} per micrometre")
print(f"kT at {temperature:.0f} K: {kt:.2f} meV")
print(f"electron density, lowest valleys: white noise {1e3*n_disorder:.1f},"
      f" clean {1e3*n_clean:.1f} per micrometre")
print("SiC WIRE: NEGLECTED EFFECTS (HARD WALLS, CLEAN UPPER BANDS)")
print(f"kappa*correlation length: {corr_scaled:.3f}")
print(f"finite-correlation shift: {shift:.2f} meV")
print(f"third valley: {valley_gap:.1f} meV up,"
      f" {1e3*n_valley:.1f} electrons per micrometre")
print(f"next subband: {subband_gap:.1f} meV up,"
      f" {1e3*n_subband:.1f} electrons per micrometre")
print(f"subband-mixing shift, equal coupling: {mixing:.2f} meV")
print(f"noise ratio at unreduced valley separation: {valley_noise:.4f}")
print(f"edge drop for {width_change:.1f} nm wider wire:"
      f" {width_shift:.2f} meV")
print(f"trapped charge in SiC at {charge_distance:.0f} nm: {trapped:.1f} meV")
print(f"repulsion at mean spacing: {repulsion:.1f} meV")
print(f"oxide field at wire surface, coaxial gate: {field:.3f} MV/cm")
print("done: every assertion held")
```

It prints:

```
SCALED TESTS (kappa = 1, E0 = 1)
E=-1.0: nodes 5, eigenvalues below 5
E= 0.0: nodes 19, eigenvalues below 19
E= 2.0: nodes 45, eigenvalues below 45
E=-2.0: N formula 0.00931, simulated 0.00929 +- 0.00013
E=-1.0: N formula 0.06864, simulated 0.06805 +- 0.00031
E= 0.0: N formula 0.20096, simulated 0.20055 +- 0.00036
E= 1.0: N formula 0.34041, simulated 0.34021 +- 0.00031
E= 3.0: N formula 0.55422, simulated 0.55453 +- 0.00022
P(z>0) at E=0: theory 0.6667, simulated 0.6665
N/(k/pi) at E=+6: 1.000712
N/(tail law) at E=-6: 0.9851
SiC WIRE: ROUGH INPUTS
masses: 0.25, 0.70 m_e; width 5.0 nm
rms disorder 30 meV; correlation 0.5 nm
permittivity: SiC 10, oxide 20
SiC lattice constant: 0.436 nm
SiC WIRE: RESULTS
hbar^2/2m: 152.40 meV nm^2
D: 900.0 meV^2 nm
kappa: 0.2686 nm^-1
E0: 10.99 meV = 4.040e-04 hartree
Levels per micrometre, one spin and one valley:
E= -20 meV: white 3.86, clean 0.00
  finite corr. 2.70 +- 0.04, shifted formula 2.81
E= -10 meV: white 21.02, clean 0.00
  finite corr. 17.17 +- 0.10, shifted formula 17.25
E=   0 meV: white 53.98, clean 0.00
  finite corr. 48.93 +- 0.12, shifted formula 48.70
E=  10 meV: white 88.28, clean 81.54
  finite corr. 83.87 +- 0.10, shifted formula 83.51
E=  30 meV: white 142.19, clean 141.23
  finite corr. 139.32 +- 0.08, shifted formula 138.78
diagonalized N(0): 52.53 per micrometre
kT at 300 K: 25.85 meV
electron density, lowest valleys: white noise 308.4, clean 281.1 per micrometre
SiC WIRE: NEGLECTED EFFECTS (HARD WALLS, CLEAN UPPER BANDS)
kappa*correlation length: 0.134
finite-correlation shift: 1.48 meV
third valley: 38.7 meV up, 75.4 electrons per micrometre
next subband: 64.5 meV up, 36.3 electrons per micrometre
subband-mixing shift, equal coupling: 3.43 meV
noise ratio at unreduced valley separation: 0.0095
edge drop for 0.1 nm wider wire: 3.17 meV
trapped charge in SiC at 3 nm: 48.0 meV
repulsion at mean spacing: 60.5 meV
oxide field at wire surface, coaxial gate: 0.242 MV/cm
done: every assertion held
```
